Dingle Damping in Two Dimensions: Quantum and Transport Lifetimes

**Q.** Resistance oscillations of a two-dimensional electron gas in a magnetic field are used to obtain a scattering time. The mobility already gives one. Why should the two differ?

**A.** They answer different questions. The mobility measures how long an electron keeps its direction of motion. The oscillations depend on how long its wave keeps a definite phase relation to the undisturbed wave. Whether that makes one time shorter must be derived, starting with the levels.

I assume a parabolic band of mass m, spin degeneracy 2, weak static disorder and many filled levels. The field B gives ω_c = eB/m and levels E_n = (n + 1/2)ħω_c. Let 1/τ_q be the total rate at which scattering removes an electron from its state. The probability of remaining is exp(−t/τ_q), so the amplitude decays as exp(−t/2τ_q). The spectral weight of a level is then

A(E) = (1/πħ) Re ∫₀^∞ dt exp[i(E − E_n)t/ħ − t/2τ_q]
= (1/π) Re 1/[Γ − i(E − E_n)]
= (1/π) Γ/[(E − E_n)² + Γ²], Γ = ħ/(2τ_q).

This is a Lorentzian of unit area and half width at half maximum Γ. The 2 in Γ comes from passing from probability to amplitude.

**Q.** Exponential decay is put in by hand. Grant it for now. How does a sum of Lorentzians become a damped cosine?

**A.** Each level holds 2eB/h electrons per area. The zero-field density of states is g₀ = m/(πħ²), and 2eB/h = g₀ħω_c. With ε = E/ħω_c, γ = Γ/ħω_c and L(u) = (γ/π)/(u² + γ²),

g(E)/g₀ = Σ_{n≥0} L(ε − n − 1/2).

First extend the sum to all integers. The added terms with n < 0 vary slowly with n when ε ≫ 1, so their sum is close to an integral:

∫_{−∞}^0 dx L(ε − x) = (1/π) arctan(γ/ε).

This small, smooth term must be subtracted again. The extended sum has period 1 in ε. Its Fourier coefficients are integrals over one period, which the sum over n joins into one integral over the whole line:

c_s = ∫_{−∞}^∞ dε L(ε − 1/2) exp(−2πisε)
= exp(−iπs) ∫_{−∞}^∞ du L(u) exp(−2πisu)
= (−1)^s exp(−2π|s|γ).

The last step uses the transform pair

(1/2π) ∫_{−∞}^∞ dk exp(−γ|k| + iku) = L(u),

which follows by integrating the two half-lines separately. Adding the terms s and −s,

g/g₀ = 1 − (1/π) arctan(Γ/E) + 2 Σ_{s≥1} (−1)^s exp(−2πsΓ/ħω_c) cos(2πsE/ħω_c).

Since 2πΓ/ħω_c = π/(ω_cτ_q), the first harmonic carries

λ = exp(−π/ω_cτ_q).

This is the Dingle factor. For Γ = 0.30 ħω_c and energies from 20 to 21 ħω_c, direct summation of the lowest 200 000 Lorentzians differed from this series by at most 5.2×10⁻⁷ in g/g₀. The omitted higher levels add about 5×10⁻⁷, so the series itself is accurate to about 1×10⁻⁶, the error of replacing the sum over n < 0 by an integral.

**Q.** But the scattering rate depends on the density of final states, which oscillates. Then Γ oscillates too, and your fixed width is inconsistent.

**A.** For short-range disorder the width can be found self-consistently. In the self-consistent Born approximation every level has the same complex energy shift Σ, obeying

Σ = (Γħω_c/π) Σ_n 1/(E − E_n − Σ),

where Γ now denotes the zero-field value. Far above the band bottom, the sum can be extended symmetrically to all integers n. This changes Σ by a nearly constant real energy shift, which can be absorbed into the zero of energy, and by a small imaginary part, the counterpart of the arctangent above, which I drop. Put z = (E − Σ)/ħω_c and w = exp(2πiz). The identity Σ_n 1/(z − n − 1/2) = −π tan πz, with tan πz = i(1 − w)/(1 + w), gives

Σ = −iΓ(1 − w)/(1 + w),
g/g₀ = −Im Σ/Γ = Re(1 − 2w + 2w² − …).

Write a = π/(ω_cτ_q) and u = exp(2πiε − a). Substituting Σ into the definition of w yields

w = exp(2πiε) exp[−a(1 − w)/(1 + w)]
= u exp[2aw/(1 + w)]
= u + 2au² + … .

The power u^s contributes at harmonic s, so the first harmonic comes from the term u alone. Its coefficient is −2e^(−a), as for fixed Lorentzians. The second becomes (2 − 4a)e^(−2a) instead of 2e^(−2a). This expansion applies to overlapping levels with weak oscillations.

At a = 3, iteration of the symmetrically extended level sum gave a first harmonic of −0.0996, equal to the fixed-width value at this precision. The second was −0.0248, against +0.0050 for fixed width: five times larger and of opposite sign. With only the levels n ≥ 0, the dropped terms raise these magnitudes by one to three per cent near E = 20 ħω_c, to about 0.101 and 0.025, and the shift fades at higher filling. A lifetime should therefore be taken from the first harmonic.

**Q.** That was short-range disorder. You want to discuss small-angle scattering, where the potential is smooth.

**A.** For smooth disorder, follow the phase around an orbit. In a weak potential U the wave acquires φ = −(1/ħ)∫U dt during the period t_c = 2π/ω_c. If φ is Gaussian with zero mean, the average amplitude is

⟨exp(iφ)⟩ = exp(−⟨φ²⟩/2).

Let S(q) be the Fourier transform of the potential correlation function C(r). When the orbit radius is much larger than the correlation length, correlated parts of the path are nearly straight. With Fermi velocity v,

⟨φ²⟩ = (t_c/ħ²) ∫_{−∞}^∞ dt C(vt) = [t_c/(πħ²v)] ∫₀^∞ dq S(q).

The second form follows because the time integral of exp(iq_x vt) is 2πδ(q_x)/v, which leaves the integral over q_y.

The golden rule gives the scattering rate into angle θ:

W(θ) = (2π/ħ) [m/(4π²ħ²)] S(q) = [m/(2πħ³)] S(q), q = 2k_F sin(θ/2).

The bracket comes from d²k′/(2π)² after the energy delta function has been used. Adding both signs of θ,

1/τ_q = [m/(πħ³)] ∫₀^π dθ S(q).

At small angles q ≈ k_Fθ, and v = ħk_F/m, so 1/τ_q ≈ [1/(πħ²v)] ∫₀^∞ dq S(q). Comparison gives

⟨φ²⟩/2 = t_c/(2τ_q) = π/(ω_cτ_q).

The Dingle factor is thus the amplitude for the wave to complete one orbit without losing its phase. The total rate enters: a deflection through a few degrees counts in full.

**Q.** Then where does the mobility's lifetime come from? It is the same potential and the same golden rule.

**A.** It comes from asking about momentum. A collision through θ leaves the average component k_F cos θ along the old direction. The sideways components cancel because θ and −θ are equally likely. The lost fraction is 1 − cos θ, hence

1/τ_tr = [m/(πħ³)] ∫₀^π dθ S(q)(1 − cos θ).

Dividing the two rates,

τ_tr/τ_q = 1/(1 − ⟨cos θ⟩),

where the average runs over scattering events. For small angles 1 − cos θ ≈ θ²/2, and

τ_tr/τ_q ≈ 2/⟨θ²⟩.

Many small deflections are needed to turn the electron around, while each one removes it from its initial plane wave.

**Q.** Is the quantum lifetime then shorter for every kind of disorder?

**A.** No. Within this model it is shorter when ⟨cos θ⟩ > 0. Isotropic scattering has ⟨cos θ⟩ = 0 and equal lifetimes. For a law proportional to 1 − 0.5 cos θ, which favours backscattering, ⟨cos θ⟩ = −0.25 and τ_tr/τ_q = 1/1.25 = 0.8. Since 1 − cos θ ≤ 2, τ_tr cannot fall below τ_q/2.

**Q.** Both lifetimes rest on the golden rule. Does a wave really lose amplitude at one rate and momentum at another?

**A.** This was tested by propagating a plane wave through 40 random smooth potentials. In units ħ = m = 1 the wave number was close to 1, the correlation length 3 and the rms potential 0.06. Between times 15 and 60, the averaged amplitude of the initial plane wave gave τ_q = 36.6, against 36.2 from the golden rule. The momentum gave τ_tr = 593, against 625. The 5% difference in the latter may come from finite sampling or from terms beyond second order in the potential; the calculation does not separate them. The two decay times differ by a factor of about 16.

**Q.** So far you have a density of states. An ohmmeter reads resistance. What connects them?

**A.** Diffusion of the orbit centres. The centre lies at distance ħk/(eB) from the electron, perpendicular to k. A collision changes k by q at a fixed position, so the centre moves by l_B²q, where l_B² = ħ/(eB). In two dimensions the mean square displacement is 4Dt, and q² = 2k_F²(1 − cos θ). Assume that each turn meets a fresh part of the potential, so that no memory survives from one turn to the next. For ω_cτ_tr ≫ 1, the remaining correlation between successive steps averages out as the velocity rotates. Then

D = (1/4) ∫dθ W(θ) l_B⁴q²
= (l_B⁴/4)(2k_F²/τ_tr)
= R_c²/(2τ_tr), R_c = k_Fl_B².

The conductivity at energy E is e²g(E)D(E). The scattering rate in D contains the density of final states, so D is also proportional to g. Therefore

σ_xx ∝ ∫dE (−∂f/∂E)[g(E)/g₀]².

For g/g₀ = 1 + δ with small δ, the square is 1 + 2δ to first order. This doubles the 2λ of the density of states to 4λ. At ω_cτ_tr ≫ 1, σ_xx is small compared with σ_xy, and

ρ_xx = σ_xx/(σ_xx² + σ_xy²) ≈ σ_xx/σ_xy².

The oscillation of σ_xy is neglected in this limit, so ρ_xx inherits the relative oscillation of σ_xx.

**Q.** Temperature also weakens the oscillations. How do you keep it from being mistaken for scattering?

**A.** By calculating its factor. Put x = (E − E_F)/k_BT and b = 2πk_BT/ħω_c. The part odd in x vanishes, and the cosine is multiplied by

I = ∫_{−∞}^∞ dx e^(ibx) e^x/(1 + e^x)².

Close the contour along Im x = 2π. The upper line contributes −e^(−2πb)I. At the enclosed double pole x = iπ, where the fraction behaves as −1/(x − iπ)², the residue is −ib e^(−πb). Hence

I(1 − e^(−2πb)) = 2πi(−ib e^(−πb)) = 2πb e^(−πb),
I = πb/sinh(πb) = X/sinh X, X = 2π²k_BT/ħω_c.

Writing the minus sign of the first harmonic as a phase shift of π,

Δρ_xx/ρ₀ = 4 (X/sinh X) exp(−π/ω_cτ_q) cos(2πE_F/ħω_c − π).

If A is the measured amplitude relative to ρ₀, then

ln[A sinh X/(4X)] = −[πm/(eτ_q)](1/B).

The slope of this Dingle plot against 1/B gives τ_q, provided that m and T are known. The ideal intercept is zero. In this model without memory between turns, the transport lifetime sets the background ρ₀, and the quantum lifetime sets the damping.

**Q.** Give me a case in which the angles are small for a physical reason.

**A.** Consider donors in a sheet at distance d from the electrons. Their bare potential energy has magnitude e²e^(−qd)/(2εq), with ε the absolute permittivity. The electron density responds as −g₀U, taking the static free-electron response at zero temperature for q ≤ 2k_F. Therefore

U = e²e^(−qd)/(2εq) − [e²/(2εq)]g₀U,
U = e²e^(−qd)/[2ε(q + q_s)], q_s = e²g₀/(2ε).

For uncorrelated donors of area density N_d, S(q) = N_d|U(q)|². The distance suppresses large q and so favours forward scattering. If q_s is much larger than the important q, and k_Fd ≫ 1, then W ∝ exp(−αθ) with α = 2k_Fd. Its moments are

∫₀^∞ e^(−αθ)dθ = 1/α, ∫₀^∞ θ²e^(−αθ)dθ = 2/α³.

Thus ⟨θ²⟩ = 2/α², and

τ_tr/τ_q → (2k_Fd)².

**Q.** What does this mean for a GaAs structure?

**A.** Take rough values for a modulation-doped GaAs/AlGaAs electron gas: electron and donor densities of 3×10¹¹ cm⁻², d = 40 nm, m = 0.067 m_e, relative permittivity 12.9 and T = 0.5 K. Then k_F = 0.1373 nm⁻¹ and E_F = 10.7 meV. The strong-screening estimate is

(2 × 0.1373 × 40)² ≈ 121.

The full angular integrals give τ_q = 0.755 ps and τ_tr = 112 ps, a ratio of 148. It exceeds 121 because q_s = 0.196 nm⁻¹ is finite: the factor (1 + q/q_s)⁻² further suppresses larger angles. The rms angle is 6.69°, or 0.117 rad, and 2/⟨θ²⟩ = 147 agrees well with the full ratio.

The mobility from donors alone is 2.9×10⁶ cm²/Vs. A Lorentzian level with this τ_q would have a half width of 0.436 meV, or a Dingle temperature T_D = ħ/(2πk_Bτ_q) of 1.6 K. In the orbit-phase estimate above, the smooth donor potential gives nearly the same damping of the first harmonic, but not the same level shape. Successive turns gather similar phases, so the exponent grows faster than s; it would grow as s² if the turns were identical. The levels are then closer to Gaussians, whose width depends on B.

At 0.4 T, ω_cτ_q = 0.792 and ω_cτ_tr = 117. The Dingle factor is exp(−π/0.792) = 0.019. Inserting τ_tr instead would give 0.97, almost no damping. At this field a direct solution of the angular kinetic equation gave D = 2.287 cm²/s, the same as R_c²/(2τ_tr) to the digits shown. This checks the formula, but both calculations leave out memory between turns. With t_c = 6.0 ps, the orbit centre moves only about √(4Dt_c) = 74 nm per turn, comparable with the scale 2d = 80 nm on which the donor potential varies. The step scales as B^(−3/2), from about 125 nm at 0.282 T to 44 nm at 0.564 T. Successive turns then feel related forces and their steps add partly in phase. The value given describes the first turn; over the next few tens of turns classical orbits in this static potential spread about twice as fast at 0.4 T and faster still at higher field. It should not be read as the diffusion constant of such a sample.

**Q.** Could you recover 0.755 ps from a resistance trace?

**A.** I generated extrema between 0.282 and 0.564 T from explicit Lorentzian levels, the thermal average and σ_xx ∝ g². The amplitude was half the difference between each extremum and the mean of its two neighbours, which largely removes the background. Relative to the resistance for g = g₀, it rose from 0.9% to 21%.

The Dingle plot has slope −1.588 T. The known mass m = 0.067 m_e gives m/e = 0.381 T·ps, so

τ_q = π × 0.381/1.588 ps ≈ 0.75 ps.

With this normalisation the fitted prefactor is 4.00. The Lorentzian tails lower the zero-field resistance of the same levels to 0.974 of that value; dividing by it instead gives a prefactor of 4.11 and the same slope, while dividing by the local background gives 4.00 and τ_q ≈ 0.76 ps. This tests the extraction for fixed-width levels; it does not test the donor model.

**Q.** A real wafer is less obliging. Which omission matters most?

**A.** That depends on the lifetime. Suppose residual charged impurities of density 3×10¹⁴ cm⁻³ fill a slab extending 500 nm to either side of the electrons. With the donors unchanged, τ_q falls from 0.755 to 0.723 ps, while τ_tr falls from 112 to 67 ps. The ratio drops from 148 to about 93. Nearby impurities scatter through larger angles and therefore affect the mobility more.

The τ_q read from a Dingle plot is also sensitive to density inhomogeneity, by an amount that depends on the size of the density spread. The oscillation phase is πν, where ν = nh/(eB) and n is the electron density. A relative rms density spread s, if Gaussian, adds the factor exp[−(πνs)²/2]. Its exponent varies as 1/B², so it bends the Dingle plot. For s = 0.5%, a straight-line fit over the same fields gives an apparent τ_q of 0.71 ps, about 6% below the true value.

The finite orbit has a smaller effect. Calculated around the full circle, the phase exponent exceeds π/(ω_cτ_q) by 1.6% at the lowest plotted field and 4% at the highest. The apparent lifetime is 0.761 ps, because the change in slope matters and not the excess itself.

Spin splitting shifts the two spin ladders by ±gμ_BB/2. Their average multiplies the first harmonic by cos[πgm/(2m_e)], which is 0.999 for g = −0.44. For constant g it is independent of B and leaves the slope unchanged; exchange between the electrons, neglected here, can make the effective g vary with B.

At fixed density the chemical potential also oscillates. Integrating the first harmonic of g gives a shift of amplitude (ħω_c/π)λX/sinh X, hence a phase of 2λX/sinh X. This is 0.11 rad at 0.564 T. The shift varies as sin(2πE_F/ħω_c) and so vanishes at the extrema. To this order it distorts the curve between them but leaves the amplitudes used in the Dingle plot unchanged.

**Q.** How close is the example to a real device, and when would you distrust the result altogether?

**A.** Mobilities of order 10⁶ cm²/Vs and lifetime ratios well above one belong to the regime of good modulation-doped GaAs. The ratio of 148 belongs to the donor-only model, which omits nearby impurities; the assumed background lowers it to 93. Real donor charges may also be spatially correlated. If correlations reduced S(q) by the same factor at all q, both lifetimes would lengthen equally and their ratio would not change. A q-dependent reduction would in general change the ratio. I have not sized that effect, the finite layer thickness, the change of screening in the field or the effect of memory between turns on the oscillations. Such memory can alter ρ₀ and the prefactor 4 and, if its effect on the relative amplitude varies with B, also the slope of the Dingle plot. The rms random potential is 0.87 meV, about 8% of E_F. It is thus small compared with the kinetic energy, but this alone does not justify neglecting memory between turns.

I would distrust the formula when levels separate, when higher harmonics contribute appreciably, or when the potential varies on the scale of the orbit radius. In the last case the phase no longer averages over many independent regions, and the exponent need not vary as 1/B. A curved Dingle plot, or an intercept far from zero, is a reason not to convert its slope into a lifetime.

Calculated quantities

```
Largest error of harmonic series for D/D0: 5.2e-07
Self-consistent test, pi/(omega_c tau_q): 3
Self-consistent first harmonic: -0.09958
Fixed-Lorentzian first harmonic: -0.09957
Self-consistent second harmonic: -0.0248
Fixed-Lorentzian second harmonic: 0.004958
Wave test: tau_q from amplitude decay: 36.6 (hbar=m=1)
Wave test: tau_q from golden rule: 36.2 (hbar=m=1)
Wave test: tau_tr from momentum decay: 593 (hbar=m=1)
Wave test: tau_tr from golden rule: 625 (hbar=m=1)
tau_tr/tau_q, isotropic scattering: 1
tau_tr/tau_q, law 1-0.5 cos(theta): 0.8
Electron and donor density: 3e+11 cm^-2
Donor distance: 40 nm
Temperature: 0.5 K
Fermi wave number: 0.1373 nm^-1
Fermi energy: 10.72 meV
Screening wave number: 0.1963 nm^-1
Quantum lifetime tau_q: 0.7547 ps
Transport lifetime tau_tr: 111.6 ps
Ratio tau_tr/tau_q: 147.9
Small-angle estimate 2/<theta^2>: 146.8
Strong-screening estimate (2 kF d)^2: 120.6
Root-mean-square scattering angle: 6.687 deg
Mobility from donors alone: 2.929e+06 cm2/Vs
Level half width Gamma: 0.4361 meV
Dingle temperature: 1.611 K
Test field: 0.4 T
Diffusion constant, kinetic equation: 2.287 cm2/s
Diffusion constant, Rc^2/(2 tau_tr): 2.287 cm2/s
omega_c tau_q at test field: 0.7924
omega_c tau_tr at test field: 117.2
Dingle factor with tau_q: 0.01898
Same expression with tau_tr: 0.9735
Dingle plot, lowest field: 0.282 T
Dingle plot, highest field: 0.564 T
Relative oscillation at lowest field: 0.009007
Relative oscillation at highest field: 0.2125
Dingle plot slope: -1.588 T
Dingle plot prefactor (ideal 4): 4.001
tau_q recovered from Dingle plot: 0.7534 ps
Orbit/ideal exponent at 0.05 T: 0.9994
Orbit/ideal exponent at lowest plot field: 1.016
Orbit/ideal exponent at highest plot field: 1.04
Apparent tau_q with finite orbits: 0.7608 ps
Assumed rms density inhomogeneity: 0.5 %
Apparent tau_q with inhomogeneity: 0.7095 ps
Assumed background impurity density: 3e+14 cm^-3
Background slab half thickness: 500 nm
tau_q with background impurities: 0.7229 ps
tau_tr with background impurities: 67.26 ps
Spin-splitting factor for g = -0.44: 0.9989
Chemical-potential phase at highest field: 0.1062 rad
Rms random potential: 0.8731 meV
```
